# How large is the magnetoelectric response of an axion angle of pi?: a numerical check

```python
"""
Result under test: an insulator with axion angle theta = pi and a fully gapped,
time-reversal-breaking surface has the magnetoelectric coefficient
    alpha = mu0 e^2/(2h) = alpha_fs/c = 24.3 ps/m   (smallest branch, mu_r = 1).
Symbols: a = dP/dB at fixed E = dM/dE at fixed B; alpha = mu0*a;
e = elementary charge, h = Planck constant, alpha_fs = fine-structure constant.
The lattice model is dimensionless: hopping scale 1, lattice constant 1.
Its flux is counted in quanta h/e per surface cell.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

identity = np.eye(2)
pauli_x = np.array([[0, 1], [1, 0]], complex)
pauli_y = np.array([[0, -1j], [1j, 0]])
pauli_z = np.diag([1.0, -1.0]).astype(complex)
parity = np.kron(pauli_z, identity)
spin_z = np.kron(identity, pauli_z)
gammas = [np.kron(pauli_x, s) for s in (pauli_x, pauli_y, pauli_z)]
hops = [-parity / 2 + g / 2j for g in gammas]
LAYERS = 8
ZEEMAN = 0.5


def bulk_theta_over_pi(mass):
    """Parity criterion from the occupied states at the eight invariant momenta."""
    product = 1
    for k in itertools.product((0.0, np.pi), repeat=3):
        ham = (mass + 3) * parity
        for hop, kj in zip(hops, k):
            term = hop * np.exp(1j * kj)
            ham = ham + term + term.conj().T
        vectors = np.linalg.eigh(ham)[1][:, :2]
        pair_parity = np.trace(vectors.conj().T @ parity @ vectors).real / 2
        assert abs(abs(pair_parity) - 1) < 1e-10
        product *= int(round(pair_parity))
    return (1 - product) // 2


def slab_hamiltonian(mass, zeeman, cells, flux_quanta, phase_x, ky):
    """Slab with opposite Zeeman fields on its faces; flux_quanta per magnetic cell row."""
    ham = np.zeros((cells, LAYERS, 4, cells, LAYERS, 4), complex)
    for x in range(cells):
        y_phase = np.exp(1j * (ky + 2 * np.pi * flux_quanta * x / cells))
        x_phase = np.exp(1j * phase_x) if x == cells - 1 else 1.0
        for layer in range(LAYERS):
            field = zeeman * ((layer == 0) - (layer == LAYERS - 1))
            onsite = (mass + 3) * parity + field * spin_z
            ham[x, layer, :, x, layer, :] += onsite / 2 + hops[1] * y_phase
            ham[x, layer, :, (x + 1) % cells, layer, :] += hops[0] * x_phase
            if layer + 1 < LAYERS:
                ham[x, layer, :, x, layer + 1, :] += hops[2]
    ham = ham.reshape(cells * LAYERS * 4, -1)
    return ham + ham.conj().T


def half_slab_excess(mass, zeeman, cells, flux_quanta, mesh):
    """Excess electrons per surface cell in one half of the slab, and the gap."""
    excess, top_valence, low_conduction = [], -np.inf, np.inf
    for i, j in itertools.product(range(mesh), repeat=2):
        phase_x = 2 * np.pi * i / mesh
        ky = 2 * np.pi * j / (mesh * cells)
        energy, states = np.linalg.eigh(
            slab_hamiltonian(mass, zeeman, cells, flux_quanta, phase_x, ky))
        filled = len(energy) // 2
        top_valence = max(top_valence, energy[filled - 1])
        low_conduction = min(low_conduction, energy[filled])
        density = np.sum(abs(states[:, :filled]) ** 2, axis=1)
        density = density.reshape(cells, LAYERS, 4)
        excess.append(density[:, :LAYERS // 2].sum() / cells - LAYERS)
    return np.mean(excess), low_conduction - top_valence


# Bulk classification of the two lattice insulators.
theta_topological = bulk_theta_over_pi(-1.0)
theta_trivial = bulk_theta_over_pi(1.0)
assert theta_topological == 1 and theta_trivial == 0

# Without flux: no charge imbalance; the surface gap needs the Zeeman field.
excess_zero, gap_zero = half_slab_excess(-1.0, ZEEMAN, 1, 0, 12)
gap_unbroken = half_slab_excess(-1.0, 0.0, 1, 0, 12)[1]
assert abs(excess_zero) < 1e-8
assert gap_zero > 0.3 and abs(gap_unbroken) < 1e-8

# With flux: count the charge moved across the midplane, per flux quantum.
cases = {
    "reference": (-1.0, ZEEMAN, 12, 1),
    "weaker flux": (-1.0, ZEEMAN, 16, 1),
    "flux reversed": (-1.0, ZEEMAN, 12, -1),
    "surface reversed": (-1.0, -ZEEMAN, 12, 1),
    "trivial bulk": (1.0, ZEEMAN, 12, 1),
}
response, flux_gap = {}, {}
for name, (mass, zeeman, cells, quanta) in cases.items():
    excess, flux_gap[name] = half_slab_excess(mass, zeeman, cells, quanta, 2)
    response[name] = excess * cells
    assert flux_gap[name] > 0.3
# Tolerance 0.01 covers the finite slab thickness and the finite flux.
assert abs(abs(response["reference"]) - 0.5) < 0.01
assert abs(response["weaker flux"] - response["reference"]) < 0.01
assert abs(response["flux reversed"] + response["reference"]) < 0.01
assert abs(response["surface reversed"] + response["reference"]) < 0.01
assert abs(response["trivial bulk"]) < 0.01
branch_step = abs(response["reference"] - response["surface reversed"])
assert abs(branch_step - 1) < 0.02

# Conversion to SI and comparison with the counted lattice charge.
e, h, c = const.e, const.h, const.c
mu0, eps0 = const.mu_0, const.epsilon_0
a_half = e**2 / (2 * h)
alpha = mu0 * a_half
alpha_from_fs = const.fine_structure / c
alpha_lattice = mu0 * abs(response["reference"]) * e**2 / h
assert abs(alpha / alpha_from_fs - 1) < 1e-8
assert abs(alpha_lattice / alpha_from_fs - 1) < 0.02

# Field inside a long square prism (side 2) with unit circulating wall current.
point = np.array([0.3, -0.2])
corners = np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]], float)
u = np.linspace(-9, 9, 721)
z, dz = np.sinh(u), np.cosh(u) * (u[1] - u[0])
segments = 400
prism_ratio = 0.0
for start, end in zip(corners, np.roll(corners, -1, axis=0)):
    step = (end - start) / segments
    for n in range(segments):
        d = point - (start + (n + 0.5) * step)
        cross = step[0] * d[1] - step[1] * d[0]
        prism_ratio += cross * np.sum(dz / (d @ d + z**2) ** 1.5) / (4 * np.pi)
assert abs(prism_ratio - 1) < 1e-4

# Elimination of B in favour of H in the constitutive relations.
E, H, P, M, B = sp.symbols("E H P M B")
a_s, mu_s, eps_s, chi, mur = sp.symbols("a mu0 eps0 chi mu_r", positive=True)
solution = sp.solve(
    [P - eps_s * chi * E - a_s * B,
     M - (1 - 1 / mur) * B / mu_s - a_s * E,
     B - mu_s * (H + M)], [P, M, B], dict=True)[0]
assert sp.simplify(sp.diff(solution[P], H) - mur * mu_s * a_s) == 0
assert sp.simplify(sp.diff(solution[B], E) - mur * mu_s * a_s) == 0
extra_permittivity = sp.diff(solution[P], E) - eps_s * chi
assert sp.simplify(extra_permittivity - mur * mu_s * a_s**2) == 0
permittivity_shift = float(extra_permittivity.subs(
    {mur: 1, mu_s: mu0, a_s: a_half, eps_s: eps0, chi: 0}))/eps0
assert abs(permittivity_shift / const.fine_structure**2 - 1) < 1e-8

# Worked fields and comparison with a rough order of magnitude.
electric_field = 1.0e6
magnetic_field = 1.0
rough_cr2o3 = 1.0e-12
magnetization = a_half * electric_field
induced_b = alpha * electric_field
polarization = a_half * magnetic_field
surface_density = polarization / e
ratio = alpha / rough_cr2o3
theta_equivalent = np.pi * rough_cr2o3 / alpha

print("LATTICE TEST (dimensionless model)")
print(f"layers: {LAYERS}; surface Zeeman energy: {ZEEMAN:.2f} hopping units")
print("mass parameter: -1 (topological), +1 (trivial), hopping units")
print(f"bulk theta/pi, topological: {theta_topological}")
print(f"bulk theta/pi, trivial: {theta_trivial}")
print(f"zero-flux gap with Zeeman field: {gap_zero:.4f} hopping units")
print(f"zero-flux gap without it: {abs(gap_unbroken):.1e} hopping units")
print(f"zero-flux half-slab excess: {abs(excess_zero):.1e} electrons/cell")
print("electrons moved into first half per flux quantum h/e:")
for name, (_, _, cells, quanta) in cases.items():
    print(f"  {name} (flux {quanta:+d}/{cells} per cell): {response[name]:+.5f}")
print(f"difference between surface branches: {branch_step:.5f} e^2/h")
print(f"alpha from counted lattice charge: {alpha_lattice*1e12:.3f} ps/m")
print("CONVERSION")
print(f"e: {e:.6e} C")
print(f"h: {h:.6e} J s")
print(f"mu0: {mu0:.6e} N/A^2")
print(f"c: {c:.0f} m/s")
print(f"alpha_fs: {const.fine_structure:.7f} (dimensionless)")
print(f"a = e^2/(2h): {a_half:.5e} S")
print(f"alpha = mu0 e^2/(2h): {alpha*1e12:.3f} ps/m")
print(f"alpha_fs/c: {alpha_from_fs*1e12:.3f} ps/m")
print(f"prism B/(mu0 K), Biot-Savart: {prism_ratio:.6f} (dimensionless)")
print(f"permittivity shift / eps0: {permittivity_shift:.3e} (dimensionless)")
print("WORKED FIELDS")
print(f"applied E: {electric_field:.1e} V/m")
print(f"induced M: {magnetization:.2f} A/m")
print(f"induced B at H=0: {induced_b*1e6:.2f} microtesla")
print(f"applied B: {magnetic_field:.1f} T")
print(f"induced P at E=0: {polarization*1e6:.2f} microC/m^2")
print(f"surface charge density / e: {surface_density:.3e} m^-2")
print("COMPARISON")
print(f"rough Cr2O3 scale (input): {rough_cr2o3*1e12:.0f} ps/m")
print(f"theta=pi value / rough scale: {ratio:.1f} (dimensionless)")
print(f"isotropic theta equivalent to rough scale: {theta_equivalent:.3f} rad")
print("all assertions hold")
```

Output:

```
LATTICE TEST (dimensionless model)
layers: 8; surface Zeeman energy: 0.50 hopping units
mass parameter: -1 (topological), +1 (trivial), hopping units
bulk theta/pi, topological: 1
bulk theta/pi, trivial: 0
zero-flux gap with Zeeman field: 1.0000 hopping units
zero-flux gap without it: 3.0e-16 hopping units
zero-flux half-slab excess: 9.3e-17 electrons/cell
electrons moved into first half per flux quantum h/e:
  reference (flux +1/12 per cell): +0.49931
  weaker flux (flux +1/16 per cell): +0.49940
  flux reversed (flux -1/12 per cell): -0.49931
  surface reversed (flux +1/12 per cell): -0.49931
  trivial bulk (flux +1/12 per cell): +0.00005
difference between surface branches: 0.99861 e^2/h
alpha from counted lattice charge: 24.308 ps/m
CONVERSION
e: 1.602177e-19 C
h: 6.626070e-34 J s
mu0: 1.256637e-06 N/A^2
c: 299792458 m/s
alpha_fs: 0.0072974 (dimensionless)
a = e^2/(2h): 1.93702e-05 S
alpha = mu0 e^2/(2h): 24.341 ps/m
alpha_fs/c: 24.341 ps/m
prism B/(mu0 K), Biot-Savart: 1.000001 (dimensionless)
permittivity shift / eps0: 5.325e-05 (dimensionless)
WORKED FIELDS
applied E: 1.0e+06 V/m
induced M: 19.37 A/m
induced B at H=0: 24.34 microtesla
applied B: 1.0 T
induced P at E=0: 19.37 microC/m^2
surface charge density / e: 1.209e+14 m^-2
COMPARISON
rough Cr2O3 scale (input): 1 ps/m
theta=pi value / rough scale: 24.3 (dimensionless)
isotropic theta equivalent to rough scale: 0.129 rad
all assertions hold
```
